# The Inner-Interface Field in Cabrera–Mott Oxidation of a Metal Sphere: verification in Python

```python
"""
Inner-interface field of an oxide shell on a metal sphere (Cabrera-Mott growth).
Result under test: E_a = V/L + V/a, which is b/a times the planar V/L.
  a, b    core radius and outer oxide radius (nm);  L = b - a
  V       potential drop from metal to outer oxide surface (V)
  s       distance from the ion's starting site to the barrier top (nm)
  z       ion charge in units of e;  kT in eV
  source  space charge density / permittivity (V/nm^2)
  R0, Z   initial metal radius, oxide-to-metal volume ratio
Fields are in V/nm, positive outward.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar

V, L, s, z, T, eps_r = 1.0, 2.0, 0.1, 2, 300.0, 10.0
kT = const.k * T / const.e
eps = eps_r * const.epsilon_0 / const.e * 1e-9      # e/(V nm)


def poisson(a, thickness, source=0.0, spherical=True):
    """Numerical potential and its slope across the oxide."""
    g = 2.0 if spherical else 0.0
    r = np.linspace(a, a + thickness, 201)
    guess = np.vstack([V * (a + thickness - r) / thickness,
                       -V / thickness * np.ones_like(r)])
    sol = solve_bvp(lambda x, y: np.vstack([y[1], -g * y[1] / x - source]),
                    lambda ya, yb: np.array([ya[0] - V, yb[0]]),
                    r, guess, tol=1e-8, max_nodes=20000)
    assert sol.success
    return sol.sol


def field_sphere(a, thickness):
    return V / thickness + V / a


def log_rate_ratio(a, thickness):
    return z * s * V / kT * (1 - s / thickness) / (a + s)


# Field, potential drop to the barrier top, and rate ratio from Poisson
radii = [50.0, 10.0, 5.0, 2.0, 1.0]
for a in radii:
    phi = poisson(a, L)
    flat = poisson(a, L, spherical=False)
    Ea = -phi(a)[1]
    assert np.isclose(Ea, field_sphere(a, L), rtol=1e-5)
    assert np.isclose(Ea / -flat(a)[1], (a + L) / a, rtol=1e-5)
    drop = phi(a)[0] - phi(a + s)[0]
    drop_flat = flat(a)[0] - flat(a + s)[0]
    assert np.isclose(drop, s * field_sphere(a, L) / (1 + s / a), rtol=1e-5)
    assert np.isclose(z * (drop - drop_flat) / kT, log_rate_ratio(a, L),
                      rtol=1e-4)
    assert np.isclose(-phi(np.sqrt(a * (a + L)))[1], V / L, rtol=1e-5)
    assert np.isclose(-phi(a + L)[1], V * a / ((a + L) * L), rtol=1e-5)

# Surface charge from the electrostatic energy of the numerical field
a0 = 2.0
b0 = a0 + L
phi0 = poisson(a0, L)
energy = quad(lambda r: 2 * np.pi * eps * r**2 * phi0(r)[1]**2, a0, b0)[0]
charges = 4 * np.pi * eps * V * a0 * b0 / L
assert np.isclose(2 * energy / V, charges, rtol=1e-5)

# Uniform space charge, including a case close to planar field reversal
density = 0.05                                      # ions per nm^3
source0 = z * density / eps


def field_charged(a, source):
    return field_sphere(a, L) - source * L / 2 * (1 + L / (3 * a))


for a in (1.0, 2.0, 10.0):
    for source in (source0, 1.9 * V / L**2):
        sphere = -poisson(a, L, source)(a)[1]
        plane = -poisson(a, L, source, False)(a)[1]
        assert np.isclose(sphere, field_charged(a, source), rtol=1e-5)
        assert np.isclose(plane, V / L - source * L / 2, rtol=1e-4)
        assert sphere > plane > 0

# Growing shell: position of the field minimum
R0, Z = 4.0, 1.6


def outer(a, ratio=Z):
    return (a**3 + ratio * (R0**3 - a**3))**(1 / 3)


def field_by_quadrature(a, ratio):
    return V / (a**2 * quad(lambda r: r**-2, a, outer(a, ratio))[0])


def minimum_radius(ratio):
    x = brentq(lambda y: 1 - 2 * y - (ratio - 1) * y**4, 0, 1)
    return x, (ratio * R0**3 / (x**-3 + ratio - 1))**(1 / 3)


for ratio in (1.0, Z, 2.5):
    found = minimize_scalar(lambda a: field_by_quadrature(a, ratio),
                            bounds=(0.2, 3.9), method="bounded",
                            options={"xatol": 1e-8})
    assert np.isclose(found.x, minimum_radius(ratio)[1], rtol=1e-4)
    if ratio == 1.0:
        assert np.isclose(found.x, R0 / 2, rtol=1e-4)
        assert np.isclose(found.fun, 4 * V / R0, rtol=1e-6)
    core = np.linspace(0.2, 3.9, 200)
    assert np.all(np.diff(V / (outer(core, ratio) - core)) > 0)
x_min, a_min = minimum_radius(Z)

# Shrinkage time in units of (1 nm)/(zero-field interface speed)
a_start, a_end = 3.0, 1.0


def lowering(a, spherical):
    thickness = outer(a) - a
    if spherical:
        return z * s * field_sphere(a, thickness) / (1 + s / a)
    return z * s * V / thickness


time_s, time_p = [quad(lambda a: np.exp(-lowering(a, k) / kT),
                       a_end, a_start)[0] for k in (True, False)]


def shrink(t, y):
    """Core speed with the barrier lowering integrated from the 1/r^2 field."""
    a = y[0]
    part = quad(lambda r: r**-2, a, a + s)[0]
    whole = quad(lambda r: r**-2, a, outer(a))[0]
    return [-np.exp(z * V * part / whole / kT)]


run = solve_ivp(shrink, (0, time_s), [a_start], rtol=1e-8, atol=1e-10)
assert run.success and np.isclose(run.y[0, -1], a_end, rtol=1e-5)
assert time_p > time_s

print(f"Potential drop V = {V:.1f} V, oxide thickness L = {L:.1f} nm")
print(f"Ion charge = {z} e, half-jump s = {s:.1f} nm")
print(f"T = {T:.0f} K, kT = {kT:.5f} eV, rel. permittivity = {eps_r:.0f}")
print(f"Rate radius a* = qsV/kT = {z*s*V/kT:.3f} nm")
print(f"Planar field V/L = {V/L:.4f} V/nm = {V/L*1e9:.2e} V/m")
print("Fixed L: a (nm), E_a (V/nm), E_a/planar, rate ratio sphere/plane")
for a in radii:
    print(f"  {a:5.1f}  {field_sphere(a, L):.4f}  "
          f"{field_sphere(a, L)*L/V:.4f}  {np.exp(log_rate_ratio(a, L)):.4g}")
Ea0 = field_sphere(a0, L)
print(f"Main case: a = {a0:.1f} nm, b = {b0:.1f} nm")
print(f"Inner field = {Ea0:.4f} V/nm = {Ea0*1e9:.2e} V/m")
print(f"Inner field from numerical Poisson = {-phi0(a0)[1]:.6f} V/nm")
print(f"Outer field = {V*a0/(b0*L):.4f} V/nm")
print(f"Radius where field equals V/L = {np.sqrt(a0*b0):.4f} nm")
print(f"Surface charges = {charges:.2f} e")
print(f"Outer charge density = {charges/(4*np.pi*b0**2):.4f} e/nm^2")
print(f"Barrier lowering, local q s E_a = {z*s*Ea0:.4f} eV")
print(f"Barrier lowering, finite jump = {z*s*Ea0/(1+s/a0):.4f} eV")
print(f"Barrier lowering, planar = {z*s*V/L:.4f} eV")
print(f"ln(rate ratio) = {log_rate_ratio(a0, L):.4f}")
print(f"Space charge: {density:.2f} ions/nm^3, rho/eps = {source0:.4f} V/nm^2")
print(f"  inner field, sphere = {field_charged(a0, source0):.4f} V/nm")
print(f"  inner field, plane = {V/L - source0*L/2:.4f} V/nm")
print(f"Growth: R0 = {R0:.1f} nm, volume ratio Z = {Z:.1f}")
print(f"Field minimum: a/b = {x_min:.4f}, a = {a_min:.4f} nm")
print("Growth: a (nm), b (nm), L (nm), E_a (V/nm), planar (V/nm)")
for a in (a_start, a_min, a_end):
    d = outer(a) - a
    print(f"  {a:.4f}  {outer(a):.4f}  {d:.4f}  "
          f"{field_sphere(a, d):.4f}  {V/d:.4f}")
print(f"Core shrinks from {a_start:.1f} to {a_end:.1f} nm; time x u0:")
print(f"  spherical field = {time_s:.5g} nm")
print(f"  planar field = {time_p:.5g} nm")
print(f"Time ratio planar/spherical = {time_p/time_s:.3f}")
print("OK")
```

Running it gives:

```
Potential drop V = 1.0 V, oxide thickness L = 2.0 nm
Ion charge = 2 e, half-jump s = 0.1 nm
T = 300 K, kT = 0.02585 eV, rel. permittivity = 10
Rate radius a* = qsV/kT = 7.736 nm
Planar field V/L = 0.5000 V/nm = 5.00e+08 V/m
Fixed L: a (nm), E_a (V/nm), E_a/planar, rate ratio sphere/plane
   50.0  0.5200  1.0400  1.158
   10.0  0.6000  1.2000  2.07
    5.0  0.7000  1.4000  4.225
    2.0  1.0000  2.0000  33.11
    1.0  1.5000  3.0000  797.4
Main case: a = 2.0 nm, b = 4.0 nm
Inner field = 1.0000 V/nm = 1.00e+09 V/m
Inner field from numerical Poisson = 1.000000 V/nm
Outer field = 0.2500 V/nm
Radius where field equals V/L = 2.8284 nm
Surface charges = 27.78 e
Outer charge density = 0.1382 e/nm^2
Barrier lowering, local q s E_a = 0.2000 eV
Barrier lowering, finite jump = 0.1905 eV
Barrier lowering, planar = 0.1000 eV
ln(rate ratio) = 3.4998
Space charge: 0.05 ions/nm^3, rho/eps = 0.1810 V/nm^2
  inner field, sphere = 0.7587 V/nm
  inner field, plane = 0.3190 V/nm
Growth: R0 = 4.0 nm, volume ratio Z = 1.6
Field minimum: a/b = 0.4836, a = 2.2135 nm
Growth: a (nm), b (nm), L (nm), E_a (V/nm), planar (V/nm)
  3.0000  4.4174  1.4174  1.0388  0.7055
  2.2135  4.5772  2.3637  0.8748  0.4231
  1.0000  4.6693  3.6693  1.2725  0.2725
Core shrinks from 3.0 to 1.0 nm; time x u0:
  spherical field = 0.0019817 nm
  planar field = 0.10988 nm
Time ratio planar/spherical = 55.450
OK
```
